# Why ideality drops out of a Schottky contact's zero-bias resistivity: a program that tests the result

```python
"""Zero-bias specific contact resistivity and the ideality factor n.

Result under test: if the forward one-way flux is F(V) and detailed balance
fixes reverse/forward = exp(-qV/kT), then J = F(V)*(1 - exp(-qV/kT)) and
rho_c = 1/(dJ/dV at V=0) = kT/(q F(0)), whatever the slope of F.
With F = J0*exp(qV/nkT) this is kT/(q J0), independent of n, whereas
J0*(exp(qV/nkT) - 1) gives n*kT/(q J0).
V: forward bias (V); J: current density (A/cm2); J0: one-way thermionic
flux at V=0; vt = kT/q (V); barriers in eV; rho_c in ohm cm2.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import simpson
from scipy.optimize import minimize_scalar

q, k, hbar, m0 = c.e, c.k, c.hbar, c.m_e
T = 300.0
vt = k * T / q
phi0, n_ex = 0.65, 1.10              # effective barrier (eV), ideality
ml, mt, eps_r = 0.916, 0.19, 11.7    # silicon masses (m0), permittivity
doping_cm3, mobility = 1e16, 1200.0  # cm^-3, cm2/Vs
eps = eps_r * c.epsilon_0


def attempt_flux(temp):
    """k-space integral of q*v_x*exp(-E/kT), six valleys, in A/cm2."""
    s = np.linspace(0, 12, 4001)
    total = 0.0
    for count, masses in ((2, (ml, mt, mt)), (4, (mt, ml, mt))):
        kx, ky, kz = [s * np.sqrt(m * m0 * k * temp) / hbar for m in masses]
        ex, ey, ez = [np.exp(-(hbar * kk)**2 / (2 * m * m0 * k * temp))
                      for kk, m in zip((kx, ky, kz), masses)]
        ix = simpson(hbar * kx / (masses[0] * m0) * ex, x=kx)
        iy, iz = 2 * simpson(ey, x=ky), 2 * simpson(ez, x=kz)
        total += count * 2 / (2 * np.pi)**3 * q * ix * iy * iz
    return total * 1e-4


prefactor = attempt_flux(T)


def flux(barrier):
    return prefactor * np.exp(-barrier / vt)


def current(V, n):
    """Difference of the two fluxes over a barrier that moves with bias."""
    return flux(phi0 - V / n) - flux(phi0 + (1 - 1 / n) * V)


def simple_law(V, n, j0):
    return j0 * np.expm1(V / (n * vt))


def slope(func, h=1e-4):
    return (func(h) - func(-h)) / (2 * h)


# Richardson constant and the closed diode law against the k-space fluxes
A_free = 4 * np.pi * q * k**2 * m0 / c.h**3 * 1e-4
A_star = A_free * (2 * mt + 4 * np.sqrt(ml * mt))
assert abs(A_star * T**2 / prefactor - 1) < 1e-6
J0 = A_star * T**2 * np.exp(-phi0 / vt)
rho = vt / J0
bias = np.array([-0.2, -0.05, 0.01, 0.1, 0.25])
for n in (1.0, 1.1, 2.0):
    law = J0 * np.exp(bias / (n * vt)) * (1 - np.exp(-bias / vt))
    assert np.allclose(current(bias, n), law, rtol=1e-6)

# Zero-bias resistivity from finite differences for several n
table = []
for n in (1.0, 1.1, 1.5, 2.0):
    r_flux = 1 / slope(lambda V: current(V, n))
    r_simple = 1 / slope(lambda V: simple_law(V, n, J0))
    assert abs(r_flux / rho - 1) < 1e-5
    assert abs(r_simple / (n * rho) - 1) < 1e-5
    table.append((n, r_flux, r_simple))
# A smoothly varying n(V) leaves the result unchanged
r_varying = 1 / slope(lambda V: current(V, 1.1 + 2 * V))
assert abs(r_varying / rho - 1) < 1e-5
# One-way flux hidden in the simple law, from its current near zero bias
hidden = simple_law(1e-6, n_ex, J0) / (-np.expm1(-1e-6 / vt))
assert abs(hidden * n_ex / J0 - 1) < 1e-4
# Asymmetry between the two polarities
v_small = 0.005
jp, jm = current(v_small, n_ex), current(-v_small, n_ex)
asym = (jp + jm) / (jp - jm)
assert abs(asym - np.tanh((1 / n_ex - 0.5) * v_small / vt)) < 1e-9

# Degenerate Fermi reservoirs with a bias-dependent transmission
E = np.linspace(-1.0, 1.2, 20001)


def fermi(mu):
    return 1 / (1 + np.exp((E - mu) / vt))


def transmission(V, n):
    return 1 / (1 + np.exp(-(E - 0.05 - (1 - 1 / n) * V) / 0.01))


f_eq = fermi(0.0)
g_eq = simpson(transmission(0, 1) * f_eq * (1 - f_eq), x=E) / vt
for n in (1.0, 1.5, 3.0):
    g_num = slope(lambda V: simpson(
        transmission(V, n) * (fermi(V) - fermi(0.0)), x=E))
    assert abs(g_num / g_eq - 1) < 1e-4

# Midgap recombination at n = p, fixed width (n_i = tau = 1): simple law holds


def srh_terms(V):
    p = e = np.exp(V / (2 * vt))
    return p * e / (p + e + 2), 1 / (p + e + 2)


def srh_net(V):
    rec, gen = srh_terms(V)
    return rec - gen


J_r = srh_net(0.1) / np.expm1(0.1 / (2 * vt))
assert np.allclose(srh_net(bias), J_r * np.expm1(bias / (2 * vt)))
srh_ratio = srh_terms(0.0)[0] / J_r
assert abs(slope(srh_net) * vt / srh_terms(0.0)[0] - 1) < 1e-5
assert abs(srh_ratio - 0.5) < 1e-9

# Forward straight-line fit, then extrapolation to zero bias
v_fit = np.linspace(0.20, 0.25, 11)
fit_slope, fit_icpt = np.polyfit(v_fit, np.log(current(v_fit, n_ex)), 1)
n_fit, j0_fit = 1 / (fit_slope * vt), np.exp(fit_icpt)
rho_fit_balance, rho_fit_simple = vt / j0_fit, n_fit * vt / j0_fit
rho_true = 1 / slope(lambda V: current(V, n_ex))
assert abs(rho_fit_balance / rho_true - 1) < 5e-3
assert abs(rho_fit_simple / rho_true / n_ex - 1) < 5e-3

# Image force: lowering of the barrier and its share of n
m_dos = 6**(2 / 3) * (ml * mt**2)**(1 / 3)
Nc = 2 * (m_dos * m0 * k * T / (2 * np.pi * hbar**2))**1.5 * 1e-6
xi = vt * np.log(Nc / doping_cm3)
c_im = q / (16 * np.pi * eps)


def field_at(psi):
    return np.sqrt(2 * q * doping_cm3 * 1e6 * psi / eps)


def lowering_at(psi):
    F = field_at(psi)
    return minimize_scalar(lambda y: F * np.exp(y) + c_im * np.exp(-y),
                           bounds=(np.log(1e-10), np.log(1e-7)),
                           method="bounded").fun


low = 0.0
for _ in range(50):
    psi0 = phi0 + low - xi - vt
    low = lowering_at(psi0)
F0 = field_at(psi0)
assert abs(low / np.sqrt(q * F0 / (4 * np.pi * eps)) - 1) < 1e-6
dphi = -slope(lambda V: lowering_at(psi0 - V), h=0.01)
assert abs(dphi / (low / (4 * psi0)) - 1) < 5e-3
n_image = 1 / (1 - dphi)

# Tunnelling through the image-rounded barrier (light transport mass).
# Semiclassical: omits reflection at the metal, about 3 nm from the barrier
# top, which outweighs the tunnelling gain and lowers the net flux
x_top = np.sqrt(c_im / F0)
h_omega = hbar * np.sqrt(q * 2 * F0 / x_top / (mt * m0)) / q
theta = (np.arange(800) + 0.5) * np.pi / 800 - np.pi / 2


def wkb_exponent(depth):
    S = 2 * np.sqrt(F0 * c_im) + depth
    half = np.sqrt(S**2 - 4 * F0 * c_im) / (2 * F0)
    x = S / (2 * F0) + half * np.sin(theta)
    area = np.sum((half * np.cos(theta))**2 * np.sqrt(F0 / x)) * np.pi / 800
    return 2 * np.sqrt(2 * mt * m0 * q) / hbar * area


assert abs(wkb_exponent(1e-4) * h_omega / (2 * np.pi * 1e-4) - 1) < 0.01
depth = np.linspace(0, 0.2, 2001)
K = np.array([wkb_exponent(d) for d in depth])
below = simpson(np.exp(depth / vt) / (1 + np.exp(K)), x=depth)
up = np.linspace(0, 30 * vt, 4001)
above = simpson(np.exp(-up / vt) / (1 + np.exp(-2 * np.pi * up / h_omega)),
                x=up)
tunnel_factor = (below + above) / vt

# Other neglected effects
A_practical = 110.0
v_R = A_star * T**2 / (q * Nc)
v_D = mobility * F0 * 1e-2
epi_cm, sub_cm, sub_res = 1e-4, 0.05, 0.003
r_series = epi_cm / (q * mobility * doping_cm3) + sub_cm * sub_res
T_hot = 358.0
vt_hot = k * T_hot / q
rho_hot = vt_hot / (attempt_flux(T_hot) * np.exp(-phi0 / vt_hot))

print(f"temperature: {T:.0f} K; kT/q: {vt*1e3:.3f} mV")
print(f"effective barrier: {phi0:.2f} eV; ideality n: {n_ex:.2f}")
print(f"silicon masses m_l, m_t: {ml}, {mt} m0; permittivity: {eps_r}")
print(f"doping: {doping_cm3:.1e} cm^-3; mobility: {mobility:.0f} cm2/Vs")
print(f"free-electron Richardson constant: {A_free:.1f} A/cm2K2")
print(f"A* for Si(100) from masses: {A_star:.1f} A/cm2K2")
print(f"A* T^2: {A_star*T**2:.3e} A/cm2")
print(f"exp(-barrier/kT): {np.exp(-phi0/vt):.3e}")
print(f"J0: {J0:.3e} A/cm2")
print(f"rho_c = kT/(q J0): {rho:.2f} ohm cm2")
for n, a, b in table:
    print(f"n={n:.1f}: rho_c fluxes {a:.2f}, simple law {b:.2f} ohm cm2")
print(f"rho_c with n(V)=1.1+2V (V in volt): {r_varying:.2f} ohm cm2")
print(f"one-way flux hidden in simple law / J0: {hidden/J0:.4f}")
print(f"recombination: one-way rate / J_r: {srh_ratio:.3f}")
print(f"J at +5 mV: {jp:.3e} A/cm2; at -5 mV: {jm:.3e} A/cm2")
print(f"V/J at +5 mV: {v_small/jp:.2f}; at -5 mV: {-v_small/jm:.2f} ohm cm2")
print(f"polarity asymmetry at 5 mV: {asym:.4f}")
print(f"J at -0.2 V, fluxes: {current(-0.2, n_ex):.3e} A/cm2")
print(f"J at -0.2 V, simple law: {simple_law(-0.2, n_ex, J0):.3e} A/cm2")
print(f"fit window: {v_fit[0]:.2f} to {v_fit[-1]:.2f} V")
print(f"fitted n: {n_fit:.4f}; fitted J0: {j0_fit:.3e} A/cm2")
print(f"rho_c from fit, balanced law: {rho_fit_balance:.2f} ohm cm2")
print(f"rho_c from fit, simple law: {rho_fit_simple:.2f} ohm cm2")
print("NEGLECTED EFFECTS AND CHECKS OF REGIME")
print(f"practical A* (rough input): {A_practical:.0f} A/cm2K2")
print(f"rho_c multiplied by, practical A*: {A_star/A_practical:.2f}")
print(f"peak field at zero bias: {F0*1e-8:.4f} MV/cm")
print(f"image lowering (already in barrier): {low*1e3:.1f} meV")
print(f"n from image force alone, at zero bias: {n_image:.4f}")
print(f"semiclassical flux factor, no metal reflection: {tunnel_factor:.3f}")
print(f"emission velocity: {v_R:.2e} cm/s; drift: {v_D:.2e} cm/s")
print(f"rho_c multiplied by, diffusion at peak field: {1+v_R/v_D:.3f}")
print(f"epilayer: {epi_cm*1e4:.0f} um; substrate: {sub_cm*1e4:.0f} um")
print(f"substrate resistivity: {sub_res*1e3:.0f} mohm cm")
print(f"series resistance: {r_series:.2e} ohm cm2")
print(f"series drop at 0.25 V: {r_series*current(0.25, n_ex)*1e3:.3f} mV")
print(f"Nc: {Nc:.2e} cm^-3; doping/Nc: {doping_cm3/Nc:.1e}")
print(f"rho_c at {T_hot:.0f} K, same barrier: {rho_hot:.2f} ohm cm2")
print("all tests passed")
```

Output:

```
temperature: 300 K; kT/q: 25.852 mV
effective barrier: 0.65 eV; ideality n: 1.10
silicon masses m_l, m_t: 0.916, 0.19 m0; permittivity: 11.7
doping: 1.0e+16 cm^-3; mobility: 1200 cm2/Vs
free-electron Richardson constant: 120.2 A/cm2K2
A* for Si(100) from masses: 246.2 A/cm2K2
A* T^2: 2.216e+07 A/cm2
exp(-barrier/kT): 1.204e-11
J0: 2.667e-04 A/cm2
rho_c = kT/(q J0): 96.93 ohm cm2
n=1.0: rho_c fluxes 96.93, simple law 96.93 ohm cm2
n=1.1: rho_c fluxes 96.93, simple law 106.63 ohm cm2
n=1.5: rho_c fluxes 96.93, simple law 145.40 ohm cm2
n=2.0: rho_c fluxes 96.93, simple law 193.87 ohm cm2
rho_c with n(V)=1.1+2V (V in volt): 96.93 ohm cm2
one-way flux hidden in simple law / J0: 0.9091
recombination: one-way rate / J_r: 0.500
J at +5 mV: 5.592e-05 A/cm2; at -5 mV: -4.773e-05 A/cm2
V/J at +5 mV: 89.42; at -5 mV: 104.75 ohm cm2
polarity asymmetry at 5 mV: 0.0790
J at -0.2 V, fluxes: -5.386e-04 A/cm2
J at -0.2 V, simple law: -2.665e-04 A/cm2
fit window: 0.20 to 0.25 V
fitted n: 1.0998; fitted J0: 2.662e-04 A/cm2
rho_c from fit, balanced law: 97.11 ohm cm2
rho_c from fit, simple law: 106.80 ohm cm2
NEGLECTED EFFECTS AND CHECKS OF REGIME
practical A* (rough input): 110 A/cm2K2
rho_c multiplied by, practical A*: 2.24
peak field at zero bias: 0.0369 MV/cm
image lowering (already in barrier): 21.3 meV
n from image force alone, at zero bias: 1.0122
semiclassical flux factor, no metal reflection: 1.047
emission velocity: 5.05e+06 cm/s; drift: 4.43e+07 cm/s
rho_c multiplied by, diffusion at peak field: 1.114
epilayer: 1 um; substrate: 500 um
substrate resistivity: 3 mohm cm
series resistance: 2.02e-04 ohm cm2
series drop at 0.25 V: 0.354 mV
Nc: 2.74e+19 cm^-3; doping/Nc: 3.7e-04
rho_c at 358 K, same barrier: 1.38 ohm cm2
all tests passed
```
